# Recombination-zone width in ambipolar transistors: the geometric-mean law and its limit

Before computing the light emission of an ambipolar transistor, one has to choose between a one-dimensional gradual-channel model and a two-dimensional solution of Poisson's equation, and to choose a mesh for the place where electrons and holes meet. Both choices hang on the width of the recombination zone. The gradual-channel model gives a width proportional to $\sqrt{d\delta}$, where $d$ is the insulator thickness and $\delta$ the thickness of the accumulation layer. This notebook derives that law and then asks whether the model may be used on so short a length.

## Setting up: what recombines, and where

Holes enter from the left and electrons from the right. The field along the channel, $E(x)$, is positive. The sheet charges are $a=eP$ for holes and $b=eN$ for electrons, both positive, and $J$ is the total current per channel width. SI units are used, and $\epsilon_s$, $\epsilon_i$ are absolute permittivities of semiconductor and insulator. Transport is by drift, the mobilities $\mu_p,\mu_n$ are constant, and $M=\mu_p+\mu_n$.

**Langevin rate.** Seen from one carrier, the opposite carriers diffuse with $D=Mk_BT/e$ (Einstein relation) and drift inward in its Coulomb field. With $r_c=e^2/(4\pi\epsilon_sk_BT)$, the Onsager radius, the steady inward rate $K$ obeys
$$4\pi r^2D\left(c'+\frac{r_c}{r^2}c\right)=K .$$
Multiplying by $e^{-r_c/r}$ turns the bracket into a derivative:
$$\left(c\,e^{-r_c/r}\right)'=\frac{K}{4\pi D}\frac{e^{-r_c/r}}{r^2}.$$
Integrate from a capture radius $r_0$, where $c=0$, to infinity, where $c=n$:
$$\frac Kn=\frac{4\pi Dr_c}{1-e^{-r_c/r_0}}\;\longrightarrow\;\gamma=4\pi Dr_c=\frac{eM}{\epsilon_s}\qquad(r_0\ll r_c).$$

The volume rate is $\gamma pn$. Define $\delta$ by $\int pn\,dz=PN/\delta$; for two uniform layers filling the same slab it is the slab thickness. It is taken as constant. The recombination current per area is then
$$eR=e\gamma\frac{PN}{\delta}=\frac{M}{\epsilon_s\delta}\,ab .$$

**Continuity.** The hole current falls to the right. The electrons move left, so their conventional current grows to the right:
$$(\mu_paE)'=-eR,\qquad(\mu_nbE)'=+eR,\qquad E(\mu_pa+\mu_nb)=J .$$

**Gradual channel.** Let $u$ be the channel potential relative to the gate, with threshold voltages absorbed, and $C=\epsilon_i/d$. The local capacitor relation is
$$\sigma\equiv a-b=Cu,\qquad \sigma'=-CE .$$
It supposes that $\sigma$ varies slowly over the distance $d$.

## Simple case: equal mobilities

Put $\mu_p=\mu_n=\mu$, $j=J/\mu=(a+b)E$ and $y=\sigma E$. Subtracting the continuity equations gives
$$y'=-\frac{2eR}{\mu}=-\frac{4ab}{\epsilon_s\delta}.$$
Since $4ab=(a+b)^2-(a-b)^2=(j^2-y^2)/E^2$,
$$y'=-\frac{j^2-y^2}{\epsilon_s\delta E^2}.\tag{1}$$

Equation (1) has not yet used the capacitor relation. That relation allows $\sigma$ to replace $x$ as the variable: $y'=-CE\,dy/d\sigma$. With $E=y/\sigma$,
$$\frac{y^3\,dy}{j^2-y^2}=\frac{\sigma^3\,d\sigma}{C\epsilon_s\delta}.$$
The left side is $[-y+j^2y/(j^2-y^2)]\,dy$, so
$$-\frac{y^2}{2}-\frac{j^2}{2}\ln\!\left(1-\frac{y^2}{j^2}\right)=\frac{\sigma^4}{4C\epsilon_s\delta}+\text{const}.$$
At the neutral point $\sigma=0$ a finite field requires $y=0$, so the constant vanishes. With $q=y/j$,
$$-q^2-\ln(1-q^2)=\frac{\sigma^4}{2C\epsilon_s\delta j^2}.\tag{2}$$

For small $q$ the left side is $q^4/2$, and $q=\sigma E_0/j$. The powers of $\sigma$ cancel:
$$E_0^2=\frac{j}{\sqrt{C\epsilon_s\delta}} .$$

At the neutral point $a=b=j/(2E_0)$, so
$$eR_0=\frac{2\mu}{\epsilon_s\delta}\frac{j^2}{4E_0^2}=\frac J2\sqrt{\frac{C}{\epsilon_s\delta}} .$$
Across the zone the hole current falls from $J$ to zero, so $\int eR\,dx=J$. Define the width as total over central rate:
$$W=\frac{J}{eR_0}=2\ell,\qquad \ell=\sqrt{\frac{\epsilon_s\delta}{C}}=\sqrt{\frac{\epsilon_s}{\epsilon_i}\,d\,\delta}.\tag{3}$$
This is the geometric mean, with a permittivity ratio. Current, mobility and bias have dropped out. A larger current raises $E_0^2$ in proportion. The field and the carrier charge $j/(2E_0)$ then both grow as $\sqrt J$, so the recombination rate, proportional to $ab$, grows as $J$ and the zone keeps its shape.

**Is the centre the maximum?** Let $s=\sigma/(CE_0\ell)$. Because $CE_0^2\ell=j$, equation (2) becomes $-q^2-\ln(1-q^2)=s^4/2$, and $E/E_0=q/s$. The relative rate is $R/R_0=(1-q^2)s^2/q^2$. With $Z=q^2$,
$$s^4=2\left(\frac{Z^2}{2}+\frac{Z^3}{3}+\dots\right)\le Z^2(1+Z+\dots)=\frac{Z^2}{1-Z},$$
hence $(R/R_0)^2\le1-Z\le1$. The centre is the maximum. Positions follow from $dx=-d\sigma/(CE)$, and numerical integration gives a full width at half maximum of $1.946\,\ell$.

**Limit: far from the zone.** Here $|q|\to1$, so $|\sigma|E=j$: a single carrier type carries all the current. On the hole side $-Cuu'=j$, which integrates to $Cu^2/2=j(|x|-x_s)$. The numerical profile gives $x_s=0.61\,\ell$. If the contact lies at $L_h\gg\ell$ with overdrive $V$, then
$$J\simeq\frac{\mu CV^2}{2L_h},\qquad E_0\simeq\frac{V}{\sqrt{2L_h\ell}},$$
the second by inserting $j=CV^2/(2L_h)$ in $E_0^2$.

## First generalization: unequal mobilities

Solving $aE-bE=y$ and $\mu_paE+\mu_nbE=J$ gives
$$aE=\frac{J+\mu_ny}{M},\qquad bE=\frac{J-\mu_py}{M}.$$
The continuity equations, each divided by its mobility and subtracted, give $y'=-eR\,M/(\mu_p\mu_n)$. Insert $ab$ and write $j_p=J/\mu_p$, $j_n=J/\mu_n$:
$$y'=-\frac{(j_n+y)(j_p-y)}{\epsilon_s\delta E^2},\qquad
\frac{y^3\,dy}{(j_n+y)(j_p-y)}=\frac{\sigma^3\,d\sigma}{C\epsilon_s\delta}.$$
The equation still separates, and for $j_p=j_n$ it returns the previous one. Near neutrality $y^4/(j_nj_p)=\sigma^4/(C\epsilon_s\delta)$, so $E_0^2=J/\sqrt{\mu_p\mu_nC\epsilon_s\delta}$. With $a=b=J/(ME_0)$,
$$\frac{J}{eR_0}=\frac{M\epsilon_s\delta E_0^2}{J}=\ell\,\frac{\mu_p+\mu_n}{\sqrt{\mu_p\mu_n}} .\tag{4}$$

This number refers to the neutral point, which is no longer the maximum. To see this, let $\kappa=(j_p-j_n)/(j_nj_p)=(\mu_n-\mu_p)/J$. To first order, the integral of the left side is proportional to $y^4(1-\tfrac45\kappa y)$, so $E^2=y^2/\sigma^2\propto1+\tfrac25\kappa y$. The rate then varies as $(1+\kappa y)(1-\tfrac25\kappa y)\simeq1+\tfrac35\kappa y$. It rises towards the side filled with the slower carrier. Equation (4) therefore overstates the visible width when the mobilities differ. At a mobility ratio of 10 it gives $3.48\,\ell$, while the half-maximum width is $1.90\,\ell$, slightly below the equal-mobility value.

**Test against transport with diffusion.** The same problem was solved as a boundary-value problem with the diffusion currents kept, $J_p=\mu_p(aE-V_Ta')$ and $J_n=\mu_n(bE+V_Tb')$, where $V_T=k_BT/e$. Solutions at $V_T/(E_0\ell)=0.04$ and $0.02$ were extrapolated linearly to zero. In units where $C=\epsilon_s\delta=\mu=J=1$, the total over neutral rate was 1.9999, against 2 from (3). Dividing $C$ by four while tripling $J$ gave 3.9999, and multiplying $\delta$ by four gave 3.9999; the formula gives 4 for both. For $\mu_p/\mu_n=4$ the result was 2.5002, against 2.5 from (4). The half-maximum widths agreed with the separated solution within the 2% demanded.

## Second generalization: the gate is not a local capacitor

The derivation assumed variation slow on the scale $d$. For similar permittivities and $\delta\ll d$, however, (3) gives $\ell\ll d$. The law then contradicts the assumption behind it, and the electrostatics must be reopened.

For equal mobilities, equation (1) survives for any $E(x)$. Taking $x=0$ at the neutral point, its solution is
$$\sigma E=-j\tanh\Theta,\qquad \Theta(x)=\int_0^x\frac{j\,dx'}{\epsilon_s\delta E^2},$$
as differentiation confirms. The central rate found before also holds with any $E_0$, so
$$W=\frac{2\epsilon_s\delta E_0^2}{j}.\tag{5}$$
Inserting the gradual-channel $E_0$ returns $2\ell$. The question has become what the central field is.

Take a uniform permittivity $\epsilon$ above a metal gate, and a film of thickness $\delta$ uniformly charged through its depth. With $X=x-x'$ and $h=d+\delta/2$, the field averaged over the film is
$$E(x)=\frac1{2\pi\epsilon}\int\left[f(X)-\frac{X}{X^2+4h^2}\right]\sigma(x')\,dx',$$
$$f(X)=\frac{2}{\delta^2}\int_0^\delta(\delta-t)\frac{X}{X^2+t^2}\,dt .$$
The first term averages over the height difference $t$ of two points in the film. The second is the image charge, placed at its mean distance. Measuring $x$ in $\delta$, $E$ in $\sqrt{j/\epsilon}$ and $\sigma$ in $\sqrt{j\epsilon}$ leaves $d/\delta$ as the one parameter, so $W$ is still independent of current.

**Limit: thick insulator.** For $W\ll x\ll d$, charge at distances between $x$ and about $2d$ contributes most of the field. The positive charge on the left and the negative charge on the right add:
$$E(x)\simeq\frac1{\pi\epsilon}\int_x^{\sim2d}\frac{|\sigma|}{x'}dx',\qquad \frac{dE}{d\ln x}\simeq-\frac{|\sigma|}{\pi\epsilon}=-\frac{j}{\pi\epsilon E}.$$
Hence $E^2\simeq(2j/\pi\epsilon)\ln(\text{const}\cdot d/x)$. Inside the zone the net charge vanishes, so the logarithm stops at $x\sim W$. Equation (5) then gives, to leading logarithm,
$$W\simeq\frac{4\delta}{\pi}\ln\frac{\alpha d}{W},\tag{6}$$
where the number $\alpha$ is left open by the estimate. The insulator thickness now enters through a logarithm, and the scale is set by $\delta$.

The integral equation was solved numerically for $\delta=10$ nm:

| $d$ (nm) | local $2\ell$ (nm) | nonlocal $W$ (nm) |
|---|---|---|
| 50 | 44.7 | 26.9 |
| 200 | 89.4 | 39.2 |
| 800 | 178.9 | 53.1 |

Between 200 and 800 nm the nonlocal width grows as $d^{0.22}$, not $d^{0.5}$. Fixing $\alpha$ at $d=200$ nm gives $\alpha=(39.2/200)\,e^{39.2/12.73}\approx4.3$. Equation (6) then yields 53.0 nm at 800 nm and 26.5 nm at 50 nm, close to the solved values.

Two tests bear on the solver. With the film kernel replaced by a short-range one of the same capacitance, at $d=64\,\delta$, it returned $16.002\,\delta$ against $2\ell=16\,\delta$. The narrowing thus comes from the range of the electrostatics. Refining the grid by half at $d=200$ nm left 39.2 nm unchanged.

**Can the square-root law be rescued?** One needs $\ell\gg d$, that is $\epsilon_s\delta\gg\epsilon_id$. With $\delta\ll d$ this takes a semiconductor of far higher permittivity than the insulator. Even then, Gauss's law for a slice of film adds the lateral flux: $\sigma=Cu+\epsilon_s\delta E'$. From (2), near the centre $E\simeq E_0(1-x^2/6\ell^2)$, so the added term is $-CE_0x/3$, a third of $Cu=-CE_0x$. If the field above the film can also be neglected, $\ell$ remains the one length and the scaling survives, but the factor 2 does not.

## Worked example

Take $d=200$ nm, $\delta=10$ nm, both relative permittivities 3, mobilities $10^{-3}$ cm²/Vs, overdrives of $\pm20$ V at the contacts, a 20 µm channel and 300 K. The zone sits at mid-channel, so $L_h=10$ µm. Then
$$\ell=\sqrt{200\times10}\ \text{nm}=44.7\ \text{nm},\qquad 2\ell=89\ \text{nm},$$
with a half-maximum width of 87 nm. The capacitance is $3\epsilon_0/d=13.3$ nF/cm². The current is
$$J=\frac{10^{-7}\times1.328\times10^{-4}\times20^2}{2\times10^{-5}}\ \text{A/m}=0.27\ \text{µA/mm}.$$
The local model gives a central field
$$E_0=\frac{20\ \text{V}}{\sqrt{2\times10^{-5}\times4.47\times10^{-8}}\ \text{m}}=0.21\ \text{MV/cm}.$$
The shift $x_s=27$ nm is 0.3% of $L_h$, so dropping it from $J$ is harmless.

With nonlocal electrostatics at the same $J$ and $\delta$, the central field falls to 0.14 MV/cm. By (5), $W$ falls with its square: $89.4\times(0.1400/0.2115)^2=39$ nm. The local law is too wide by a factor of 2.3 relative to this solution. For these parameters a gradual-channel calculation does not resolve the emission profile, and a two-dimensional mesh must be fine compared with 39 nm.

**Beside real devices.** These are round values of the order met in polymer light-emitting transistors; insulators of a few hundred nanometres and channels of tens of micrometres are common. The insulator field of 1 MV/cm is high but of a size that good polymer dielectrics can bear. Such planar devices do not obey the local capacitor relation within the zone; dropping it here moves the width from 89 to 39 nm. The 39 nm supposes the same permittivity above the film as below it. With air directly above the 10 nm film, the same drift model gives 48 nm. Diffusion matters less: in the local model it raises $W$ from 89.4 to 91.5 nm. It is left out of the nonlocal values above. Including it there raises $W$ from 39 to about 44 nm, a larger share than in the local model, although $k_BT/(eE_0)=1.9$ nm is small beside $W$.

The thickness $\delta$ is less secure. A thermal accumulation layer of sheet charge $\sigma$ has thickness of order $2\epsilon_sV_T/\sigma$. At the zone's charge scale $CE_0\ell$ this is 11 nm, the order of the value chosen. But $\sigma$ here is the net charge, which vanishes at the neutral point. There the layers are not held to the interface and can spread, at most through the whole semiconductor film. The 10 nm is therefore an assumption, and probably too small at the centre of the zone. The choice matters as much as the electrostatics: with $\delta=50$ nm the nonlocal width would be 126 nm, against 200 nm from the local law. At the contacts, where the charge is $V/(E_0\ell)=21$ times larger, the layer is much thinner, but little recombines there. Within the zone, the vertical field that holds one carrier at the interface pushes the other away, so a uniform overlap is an assumption. An error in $\delta$ enters the local width as its square root. It enters the nonlocal width roughly as $\delta^{0.7}$ to $\delta^{0.8}$, because $W/\delta$ depends only on $d/\delta$ and grows as about its 0.2 to 0.3 power.

Spread over $\delta=10$ nm, the charge at the contacts would give a carrier density of $1.7\times10^{18}$ cm⁻³. The thermal estimate of the thickness there, about $11/21\approx0.5$ nm, would give about $3\times10^{19}$ cm⁻³. This is an upper value, since a real layer is not thinner than a molecule. Both are small against a molecular site density of roughly $10^{21}$ cm⁻³, so filling of sites is not the main concern. The Onsager radius is: at 18.6 nm it exceeds $\delta$, so capture from all directions, which gave $\gamma$, is doubtful in so thin a layer. That effect, along with traps, energetic disorder and exciton motion, is not included in the 39 nm, which remains a model value.

## Computed results

```
insulator thickness d = 200 nm
overlap thickness delta = 10 nm
relative permittivity, both = 3.0
mobility, each carrier = 1.0e-03 cm2/Vs
contact overdrive = +-20 V
channel length = 20 um, T = 300 K
gate capacitance = 13.281 nF/mm2 = 1328.13 nF/cm2
Langevin constant = 1.206e-09 cm3/s
capture integral / Langevin = 1.0000000
ell = 44.72 nm
gradual-channel width 2 ell = 89.44 nm
half-maximum width = 1.9463 ell = 87.04 nm
current per width = 2.656e-01 uA/mm
neutral-point field = 0.2115 MV/cm
zone voltage E0*ell = 0.9457 V
outer-law shift = 0.611 ell = 27.3 nm
width test reference: solved 1.9999, formula 2.0000
width test C/4, J*3: solved 3.9999, formula 4.0000
width test delta*4: solved 3.9999, formula 4.0000
width test mu_p/mu_n=4: solved 2.5002, formula 2.5000
mu_p/mu_n=1: total/neutral rate 2.000 ell, half-max width 1.946 ell
mu_p/mu_n=4: total/neutral rate 2.500 ell, half-max width 1.923 ell
mu_p/mu_n=10: total/neutral rate 3.479 ell, half-max width 1.901 ell
thermal voltage / zone voltage = 0.0273
local model with diffusion: total/neutral = 91.48 nm
local model with diffusion: half-max = 88.47 nm
short-range kernel: solved 16.002, local law 16.000 delta
d=50 nm: local W 44.7 nm, nonlocal W 26.9 nm, half-max 25.1 nm
d=100 nm: local W 63.2 nm, nonlocal W 32.8 nm, half-max 30.5 nm
d=200 nm: local W 89.4 nm, nonlocal W 39.2 nm, half-max 36.3 nm
d=400 nm: local W 126.5 nm, nonlocal W 46.0 nm, half-max 42.4 nm
d=800 nm: local W 178.9 nm, nonlocal W 53.1 nm, half-max 48.7 nm
nonlocal exponent of W in d, 200-800 nm = 0.219
nonlocal W on finer grid, d=200 nm = 39.22 nm
nonlocal central field = 0.1400 MV/cm
kT/(e*central field), nonlocal = 1.85 nm
insulator field at contacts = 1.00 MV/cm
carrier density at contacts = 1.66e+18 cm-3
thermal layer thickness at charge C*E0*ell = 10.93 nm
Onsager radius = 18.57 nm
```
